\section*{Response of the vacuum tail of Au(111) states}

\subsection*{Question}

A scanning tunnelling microscope (STM) probes an electron state at the Fermi level of Au(111), at a height $z_0=0.6$ nm. The work function is $\Phi=5.33$ eV (compiled value, Patra 2017). Find the sign and size of the change in the decay rate of the tail when, one at a time,
\begin{enumerate}
\item the work function is lowered, or a deeper state is probed;
\item the potential inside the metal is altered at fixed binding energy;
\item the electron is given momentum along the surface;
\item the crystal is warmed, so that the surface period grows;
\item the image attraction is removed;
\item the surface is replaced by a neutral atom of equal binding energy;
\item a uniform electric field is applied.
\end{enumerate}
Conventions: the motion is nonrelativistic, $m$ is the free electron mass, $e>0$ the elementary charge, and $a_0=4\pi\varepsilon_0\hbar^2/(me^2)$. Energies are measured from the vacuum level, and $B=-E>0$ is the binding energy.

\subsection*{The binding energy fixes the tail}

Let $u(x)$ be a wave function in one dimension, or $r$ times a radial function in three, with $x=r$. Premise: at large $x$,
\begin{equation}
V(x)=-\frac{Ze^2}{4\pi\varepsilon_0x}+O(x^{-2}),
\label{eq:V}
\end{equation}
where any centrifugal term belongs to the remainder. The Schr\"odinger equation reads
\begin{equation}
u''=Qu,\qquad Q=\frac{2m(V-E)}{\hbar^2}=\kappa^2-\frac{2Z}{a_0x}+O(x^{-2}),\qquad \kappa=\frac{\sqrt{2mB}}{\hbar}.
\label{eq:Q}
\end{equation}
The trial function $f=x^\nu e^{-\kappa x}$ has
\begin{equation}
\frac{f''}{f}=\kappa^2-\frac{2\kappa\nu}{x}+\frac{\nu(\nu-1)}{x^2}.
\end{equation}
This matches $Q$ through order $1/x$ if $\kappa\nu=Z/a_0$. The mismatch $w=Q-f''/f$ is then $O(x^{-2})$.

Put $u=fh$, so that $(f^2h')'=f^2wh$. Integrate twice from infinity, with $h\to1$:
\begin{equation}
h(x)=1+\int_x^\infty dx'\,w(x')h(x')\int_x^{x'}\frac{f(x')^2}{f(x'')^2}\,dx''.
\end{equation}
Take $x$ large enough that $-f'/f\ge\kappa/2$ from there on. The inner integral is then at most $1/\kappa$, and $\int_x^\infty|w|\,dx'=O(1/x)$. Iteration therefore converges, with $h=1+O(1/x)$ and $h'=O(x^{-2})$. The second solution grows as $x^{-\nu}e^{\kappa x}$ and cannot be normalised. Hence
\begin{equation}
u=A\,x^\nu e^{-\kappa x}\,[1+O(1/x)],\qquad
\nu=\frac{Z}{\kappa a_0}=\frac{Zme^2}{4\pi\varepsilon_0\hbar^2\kappa}.
\label{eq:tail}
\end{equation}
Define the local decay rate
\begin{equation}
k(x)=-\frac{u'}{u}=\kappa-\frac{\nu}{x}+O(x^{-2}).
\label{eq:k}
\end{equation}
The amplitude $A$ drops out of $k$. The binding energy sets the limit $\kappa$, and the charge $Z$ sets the approach to it.

\paragraph{Many electrons.} Let $\Psi$ be the ground state of $N$ electrons bound to a fixed nucleus of charge $Z_ne$, with energy $E_N$. Let $\chi$ be the ground state of the ion left by removing one electron, with energy $E_{N-1}$. Define $g(\mathbf r)=\langle\chi|\Psi\rangle$, integrated over electrons $2,\dots,N$, with spin labels suppressed. Projecting the Schr\"odinger equation on $\chi$ gives
\begin{equation}
\left[-\frac{\hbar^2\nabla^2}{2m}-\frac{Z_ne^2}{4\pi\varepsilon_0r}+E_{N-1}-E_N\right]g
+\Big\langle\chi\Big|\sum_{i=2}^N\frac{e^2}{4\pi\varepsilon_0|\mathbf r-\mathbf r_i|}\Big|\Psi\Big\rangle=0.
\end{equation}
At large $r$ the monopole part of the last term is $(N-1)e^2g/(4\pi\varepsilon_0r)$. Premises: $g$ does not vanish identically, and the rest of that term is $O(r^{-2})\,g$. Then $rg$ obeys \eqref{eq:tail} with
\begin{equation}
B=E_{N-1}-E_N,\qquad Z=Z_n-N+1.
\label{eq:many}
\end{equation}
So $B$ is the first ionisation energy and $Z$ the charge of the residual ion, in units of $e$.

\subsection*{Model of the surface}

Take independent electrons and a flat, perfectly conducting surface with its image plane at $z=0$. From some height $z_1<z_0$ outwards, let the potential be the image potential alone. All decay rates below belong to this model. The image force has magnitude $e^2/[4\pi\varepsilon_0(2z)^2]$, and integrating it from infinity gives
\begin{equation}
V(z)=-\frac{e^2}{16\pi\varepsilon_0z},\qquad Z=\frac14.
\end{equation}
The least energy that removes an electron from the metal is $\Phi$, so $B=\Phi$ at the Fermi level.

Expand a state of Bloch vector $\mathbf K$ in the surface reciprocal vectors $\mathbf G$, with $\boldsymbol\rho$ the position along the surface:
\begin{equation}
\psi=\sum_{\mathbf G}u_{\mathbf G}(z)\,e^{i(\mathbf K+\mathbf G)\cdot\boldsymbol\rho}.
\end{equation}
For $z\ge z_1$ the potential does not depend on $\boldsymbol\rho$, so the components decouple. One with $q=|\mathbf K+\mathbf G|$ spends $\hbar^2q^2/2m$ on lateral motion. It obeys \eqref{eq:Q} with
\begin{equation}
Q=\kappa^2-\frac{1}{2a_0z},\qquad \kappa^2=\frac{2mB}{\hbar^2}+q^2,\qquad \nu=\frac{1}{4\kappa a_0}.
\label{eq:surf}
\end{equation}

Treat the tip as a point probe that leaves the potential unchanged and draws a current $I\propto|\psi|^2$ at its position. For a single component,
\begin{equation}
-\frac{d\ln I}{dz}=2k(z),\qquad L=\frac{\ln10}{2k}.
\end{equation}
The decade length $L$ is the retreat that cuts the current tenfold at the local slope.

\paragraph{Solution at finite height.} With $y=2\kappa z$ the equation becomes
\begin{equation}
\frac{d^2u}{dy^2}=\left(\frac14-\frac{\nu}{y}\right)u.
\label{eq:whit}
\end{equation}
For $0\le\nu<1$ its decaying solution is
\begin{equation}
u\propto y\int_0^\infty e^{-y(s+1/2)}s^{-\nu}(1+s)^\nu\,ds.
\end{equation}
To verify this, apply $d^2/dy^2-1/4+\nu/y$ under the integral. The result is $-\partial_s[e^{-y(s+1/2)}s^{1-\nu}(1+s)^{1+\nu}]$, and the bracket vanishes at both ends. Substituting $t=ys$ gives
\begin{equation}
u\propto z^\nu e^{-\kappa z}J_0,\qquad
J_n=\int_0^\infty e^{-t}\,t^{\,n-\nu}\left(1+\frac ty\right)^{\nu-n}dt.
\label{eq:J}
\end{equation}
This $u$ is positive for all $z>0$. Since $dJ_0/dy=-\nu J_1/y^2$,
\begin{equation}
k=\kappa-\frac{\nu}{z}+\frac{\nu}{2\kappa z^2}\,\frac{J_1}{J_0}.
\label{eq:full}
\end{equation}
From $J_0\ge\Gamma(1-\nu)$ and $J_1\le\Gamma(2-\nu)$ follows
\begin{equation}
0\le k-\left(\kappa-\frac{\nu}{z}\right)\le\frac{\nu(1-\nu)}{2\kappa z^2}.
\label{eq:bound}
\end{equation}

\paragraph{Reference case.} Take the model component with $B=\Phi$ and $q=0$. By \eqref{eq:surf} it has the smallest $\kappa$ allowed at the Fermi level. Its constants are
\begin{equation}
\kappa_0=11.83\ \mathrm{nm}^{-1},\qquad \nu_0=0.399.
\end{equation}
At $z_0$, \eqref{eq:full} gives $k_0=11.19\ \mathrm{nm}^{-1}$ and $L=102.9$ pm. The upper bound in \eqref{eq:bound} is $0.028\ \mathrm{nm}^{-1}$.

\subsection*{Two tools for the reasoning}

\paragraph{Sign.} Let $u_1,u_2$ be decaying solutions for $Q_1,Q_2$, both positive from $z$ outwards. Their Wronskian is $u_1'u_2-u_1u_2'=u_1u_2(k_2-k_1)$, and its derivative is $(Q_1-Q_2)u_1u_2$. Integrating from $z$ to infinity,
\begin{equation}
k_2(z)-k_1(z)=\int_z^\infty[Q_2(z')-Q_1(z')]\,\frac{u_1(z')u_2(z')}{u_1(z)u_2(z)}\,dz'.
\label{eq:sign}
\end{equation}
The weight is positive. Raising $Q$ beyond the probe steepens the tail at the probe; lowering it flattens the tail. Values of $Q$ between the probe and the metal do not enter.

\paragraph{Size.} Keep $k\approx\kappa-\nu/z$. At fixed $Z$ the product $\kappa\nu$ is fixed, so $\delta\nu/\nu=-\delta\kappa/\kappa$. To first order,
\begin{equation}
\delta k\approx\left(1+\frac{\nu}{\kappa z}\right)\frac{\delta(\kappa^2)}{2\kappa}.
\label{eq:est}
\end{equation}
The power law thus reinforces the change of the exponential. In the reference case the bracket equals $1.056$.

\subsection*{1. Binding energy}

Lower the work function by an assumed $1$ eV and stay at the Fermi level. Separately, keep $\Phi$ and probe a state $0.5$ eV below the Fermi level. In both cases $q=0$.

\paragraph{Reasoning.} $Q$ shifts by the constant $2m\,\delta B/\hbar^2$. By \eqref{eq:sign} the lower work function flattens the tail and the deeper state steepens it. Since $\delta\kappa/\kappa=\delta B/2B$ to first order, $\kappa$ changes by half the fraction by which $B$ does. Equation \eqref{eq:est} predicts $\delta k=-1.172$ and $+0.586\ \mathrm{nm}^{-1}$. Both $\kappa$ and $-\nu/z$ are concave functions of $B$. The fall should therefore exceed its linear estimate, and the rise should stay short of its own.

\paragraph{Calculation.} The lower work function gives $\kappa=10.66\ \mathrm{nm}^{-1}$ and $\nu=0.443$. Equation \eqref{eq:full} yields $\delta k=-1.236\ \mathrm{nm}^{-1}$, and $L$ grows to $115.7$ pm. The deeper state has $\kappa=12.37\ \mathrm{nm}^{-1}$ and $\nu=0.382$. Here $\delta k=+0.570\ \mathrm{nm}^{-1}$, and $L$ shrinks to $97.9$ pm. Both departures from linearity have the predicted direction.

\subsection*{2. The interior of the metal}

Alter the potential at $z<z_1$, and compare components of equal $B$ and $q$.

\paragraph{Reasoning.} The integrand of \eqref{eq:sign} vanishes for $z\ge z_1$. Hence $\delta k=0$, however large the alteration. The current can still change, through the amplitude $A$.

\paragraph{Calculation.} Equation \eqref{eq:full} is a function of $\kappa$, $\nu$ and $z$, and none of them has moved. If the alteration is allowed to shift the level by $\delta E$, it acts as change 1 with $\delta B=-\delta E$. By \eqref{eq:est}, $k$ then falls by about $1.17\ \mathrm{nm}^{-1}$ per eV of upward shift. Likewise, lowering $\Phi$ and probing a state deeper by the same energy leaves $B$, and with it $k$, unchanged.

\subsection*{3. Momentum along the surface}

Give the electron an assumed wave number $q=2\ \mathrm{nm}^{-1}$, first at fixed energy, then along a band.

\paragraph{Reasoning.} At fixed energy, lateral motion takes energy from the normal motion. Then $\delta(\kappa^2)=q^2$ and the tail steepens, whatever the direction of the momentum. The estimate is $\delta k=+0.179\ \mathrm{nm}^{-1}$.

Now let the reference state be the bottom of a model band of effective mass $m^*$, so that $B=\Phi-\hbar^2q^2/2m^*$. The rising energy competes with the lateral motion:
\begin{equation}
\kappa^2=\kappa_0^2+q^2\left(1-\frac{m}{m^*}\right).
\end{equation}
For $m^*>m$ the tail steepens along the band. For $m^*=m$ it is unchanged, and for $0<m^*<m$ it flattens. With an assumed $m^*/m=0.25$ the estimate is $\delta k=-0.536\ \mathrm{nm}^{-1}$.

\paragraph{Calculation.} At fixed energy, $\kappa=12.00\ \mathrm{nm}^{-1}$, and \eqref{eq:full} gives $\delta k=+0.177\ \mathrm{nm}^{-1}$. Along the band the level rises by $0.610$ eV, so that $\kappa=11.31\ \mathrm{nm}^{-1}$ and $\delta k=-0.548\ \mathrm{nm}^{-1}$. The same $q$ produces opposite signs under the two conditions.

\subsection*{4. Thermal expansion}

Add to the reference state a lateral modulation of assumed period $d=0.25$ nm, with $G=2\pi/d$:
\begin{equation}
\psi=u_0(z)+2u_G(z)\cos G\rho,
\end{equation}
where $\rho$ runs along the modulation and $u_0$, $u_G$ are positive. To first order in $u_G/u_0$,
\begin{equation}
|\psi|^2=u_0^2\,(1+C\cos G\rho),\qquad C=\frac{4u_G}{u_0},\qquad -\frac{d\ln C}{dz}=k_G-k_0.
\end{equation}
Warm the crystal by $\Delta T=100$ K from $293$ K. The linear expansion coefficient of gold at the starting temperature is $\alpha=14.2$ ppm/K (compiled value, Kaye and Laby Online). Premises: $\alpha$ is constant over the interval, $d$ follows the bulk expansion, and $B$ and $z_0$ are held fixed.

\paragraph{Reasoning.} The modulation has $\kappa_G^2=\kappa_0^2+G^2$, so $k_G>k_0$ and the contrast $C$ fades with height. The component $u_0$ has $q=0$, so its decay rate does not respond to $d$. Expansion lowers $G$, with $\delta(\kappa_G^2)\approx-2G^2\alpha\,\Delta T$. The contrast therefore fades more slowly on the warm crystal. Equation \eqref{eq:est}, taken with $\kappa_G$ and $\nu_G$, predicts $\delta k_G=-0.0326\ \mathrm{nm}^{-1}$.

\paragraph{Calculation.} Before warming, $\kappa_G=27.78\ \mathrm{nm}^{-1}$ and $\nu_G=0.170$. Equation \eqref{eq:full} gives $k_G-k_0=16.31\ \mathrm{nm}^{-1}$. Replacing $d$ by $d(1+\alpha\,\Delta T)$ gives $\delta k_G=-0.0326\ \mathrm{nm}^{-1}$. The fading rate of the contrast drops by $0.20$\,\%.

\subsection*{5. Image attraction removed}

Set $Z=0$ at fixed $B$.

\paragraph{Reasoning.} $Q$ rises by $1/(2a_0z)$, so the tail steepens. The binding energy is unchanged, and so is $\kappa$: the effect lies in the power $z^\nu$. By \eqref{eq:bound} it is at most $\nu_0/z_0=0.666\ \mathrm{nm}^{-1}$. Doubling the height should about halve it.

\paragraph{Calculation.} Now $u\propto e^{-\kappa_0z}$ and $k=\kappa_0$. Hence $\delta k=+0.640\ \mathrm{nm}^{-1}$, and $L$ shrinks to $97.3$ pm. At height $2z_0$ the change is $+0.326\ \mathrm{nm}^{-1}$.

Define the apparent barrier $\Phi_{\rm app}=\hbar^2k^2/2m$, the work function inferred by reading the tail as a pure exponential. Without the image term it equals $\Phi$. With the image term, squaring \eqref{eq:k} gives
\begin{equation}
\Phi_{\rm app}=\Phi-\frac{e^2}{16\pi\varepsilon_0z}+O(z^{-2}).
\end{equation}
At $z_0$ the two terms shown give $4.73$ eV, and \eqref{eq:full} gives $4.77$ eV. The inferred value lies below the work function.

\subsection*{6. An atom in place of the surface}

Take a model neutral atom with first ionisation energy equal to $\Phi$. Let its amplitude $g$ be an $s$ wave in a pure Coulomb tail, probed at $r=z_0$.

\paragraph{Reasoning.} By \eqref{eq:many}, $\kappa$ is unchanged and $Z=1$, so the exponent of $u$ becomes $4\nu_0$. The stronger attraction flattens the tail. However, $g=u/r$, and the factor $1/r$ adds $1/r$ to the decay rate $k_{\rm at}=-g'/g$. Comparing at equal distances $r=z$,
\begin{equation}
k_{\rm at}-k=\frac{1-4\nu_0}{z}+\frac{\nu_0}{z}+O(z^{-2})=\frac{1-3\nu_0}{z}+O(z^{-2}).
\end{equation}
At large distance the attraction wins if $\nu_0>1/3$, that is, if
\begin{equation}
B<\frac{9}{16}\,\frac{\hbar^2}{2ma_0^2}=7.65\ \mathrm{eV}.
\end{equation}
The work function of Au(111) lies below this threshold. The atom thus has the flatter tail, with the estimate $\delta k=-0.330\ \mathrm{nm}^{-1}$.

\paragraph{Calculation.} The exponent $4\nu_0=1.60$ is outside the range of \eqref{eq:J}. Substitution shows that if $u$ solves \eqref{eq:whit} with parameter $\nu$, then
\begin{equation}
\tilde u=\left(\frac y2-\nu\right)u-y\,\frac{du}{dy}
\end{equation}
solves it with parameter $\nu+1$. Apply this step to \eqref{eq:J} with $\nu=4\nu_0-1$, which is in range. The result is $k_{\rm at}=10.71\ \mathrm{nm}^{-1}$, so $\delta k=-0.479\ \mathrm{nm}^{-1}$. The sign is as predicted, and the $O(z^{-2})$ remainder adds to the flattening.

\subsection*{7. A uniform field}

Start from the case $Z=0$ of change 5. Apply a field $F=0.5$ V/nm pointing away from the surface, so that $V=eFz$ in the vacuum. Hold $E=-\Phi$ fixed.

\paragraph{Reasoning.} $Q$ rises by $2meFz/\hbar^2$, so the tail steepens. To first order in $F$, put $u_1=u_2=e^{-\kappa_0z}$ in \eqref{eq:sign}:
\begin{equation}
\delta k\approx\frac{2meF}{\hbar^2}\int_z^\infty z'e^{-2\kappa_0(z'-z)}\,dz'
=\frac{\kappa_0\,eF}{2\Phi}\left(z+\frac{1}{2\kappa_0}\right).
\end{equation}
The field acts as an increase of $B$ by the potential energy at a distance $1/2\kappa_0$ beyond the probe. At $z_0$ the estimate is $+0.356\ \mathrm{nm}^{-1}$.

\paragraph{Calculation.} Introduce
\begin{equation}
\ell=\left(\frac{\hbar^2}{2meF}\right)^{1/3},\qquad \xi=\frac1\ell\left(z+\frac{\Phi}{eF}\right).
\end{equation}
The equation becomes Airy's, $d^2u/d\xi^2=\xi u$, with decaying solution $\mathrm{Ai}(\xi)$. Thus
\begin{equation}
k=-\frac{\mathrm{Ai}'(\xi)}{\ell\,\mathrm{Ai}(\xi)}.
\end{equation}
Here $\ell=0.424$ nm and $\xi=26.6$ at the probe, which gives $k-\kappa_0=+0.350\ \mathrm{nm}^{-1}$. For large $\xi$, $-\mathrm{Ai}'/\mathrm{Ai}\sim\sqrt\xi$, so $k$ grows as $\sqrt z$ and has no finite limit. The potential $eFz$ violates premise \eqref{eq:V}, and the binding energy no longer fixes the asymptotic decay.

\subsection*{Answer}

The table lists $\delta k$ at $z_0$ in $\mathrm{nm}^{-1}$. Entries are relative to $k_0$, except that change 4 is relative to $k_G$ and change 7 to $\kappa_0$.

\begin{center}
\begin{tabular}{llrr}
\hline
 & Change & Estimate & Calculation\\
\hline
1 & lower work function & $-1.172$ & $-1.236$\\
1 & deeper state & $+0.586$ & $+0.570$\\
2 & interior, at fixed $B$ & $0$ & $0$\\
3 & $q$ at fixed energy & $+0.179$ & $+0.177$\\
3 & $q$ along the light band & $-0.536$ & $-0.548$\\
4 & warming (modulated component) & $-0.033$ & $-0.033$\\
5 & image attraction removed & $+0.666$ & $+0.640$\\
6 & atom in place of surface & $-0.330$ & $-0.479$\\
7 & uniform field & $+0.356$ & $+0.350$\\
\hline
\end{tabular}
\end{center}

The dependence on height sorts the changes. Changes 1, 3 and 4 move $\kappa$, so their $\delta k$ tends to a nonzero constant as $z\to\infty$. Changes 5 and 6 keep $\kappa$ and alter the power of the distance, so their $\delta k$ dies away as $1/z$. Change 2 leaves $k$ unchanged at every $z\ge z_1$. Change 7 removes the constant limit of the potential, and its $\delta k$ grows without bound.